# Bessel-function integral for the radial Dirac–Coulomb Green function

## Statement

The units are $\hbar=m_e=c=1$, with Gaussian charges, so that $e^2=\alpha$. An electron moves in the potential $-a/r$ of a fixed point nucleus, with $a=Z\alpha$ and $0<a<\sqrt3/2$. Its energy $E$ includes the rest energy and lies in the gap $-1<E<1$.

A spinor has upper component $P\,\Omega_{\kappa m}/r$ and lower component $iQ\,\Omega_{-\kappa m}/r$. Here $\Omega_{-\kappa m}=-(\boldsymbol\sigma\cdot\hat{\mathbf r})\,\Omega_{\kappa m}$, and $\kappa=-1,+1,-2,\dots$ labels $s_{1/2},p_{1/2},p_{3/2},\dots$ With Pauli matrices $\sigma_1,\sigma_2,\sigma_3$ acting on the column $(P,Q)^T$, the radial Hamiltonian is

$$H_\kappa=\sigma_3-i\sigma_2\,\partial_r+\sigma_1\frac{\kappa}{r}-\frac ar .$$

Define

$$\gamma=\sqrt{\kappa^2-a^2},\qquad k=\sqrt{1-E^2},\qquad \nu=\frac{aE}{k},$$

and the second-order radial operator

$$h_\lambda=-\partial_r^2+\frac{\lambda(\lambda+1)}{r^2}-\frac{2k\nu}{r}+k^2,\qquad \lambda=\gamma\ \text{ or }\ \gamma-1 .$$

The bound on $a$ gives $\gamma>1/2$ and hence $\lambda>-1/2$. The Green function $g_\lambda(r,r')$ is the solution of $h_\lambda g_\lambda=\delta(r-r')$ that is regular at the origin, meaning proportional to $r^{\lambda+1}$, and decays as $r\to\infty$.

**Integral representation.** For $r,r'>0$ and $\operatorname{Re}\nu<\lambda+1$,

$$g_\lambda(r,r')=\sqrt{rr'}\int_0^\infty\frac{ds}{\sinh s}\;e^{\,2\nu s-k(r+r')\coth s}\;I_{2\lambda+1}\!\left(\frac{2k\sqrt{rr'}}{\sinh s}\right), \tag{1}$$

where $I_\mu$ is the modified Bessel function of the first kind. The formula also holds when $\nu$ is taken as an independent complex parameter at fixed $k>0$. The integral diverges for $\operatorname{Re}\nu\ge\lambda+1$.

**Dirac Green function.** Let

$$\Lambda=\kappa\sigma_3-ia\sigma_2,\qquad \Pi_\pm=\frac12\left(1\pm\frac{\Lambda}{\gamma}\right),\qquad D=\sigma_1\left(\partial_r+\frac{\Lambda}{r}\right)+E\sigma_3 .$$

If $E$ is not an eigenvalue of $H_\kappa$ and both $g_\gamma$ and $g_{\gamma-1}$ exist, the kernel of $(H_\kappa-E)^{-1}$ is

$$G_\kappa(r,r';E)=(1+D)\left[\Pi_+\,g_\gamma(r,r')+\Pi_-\,g_{\gamma-1}(r,r')\right]\sigma_3 . \tag{2}$$

## Proof

### Step 1. Reduction to second order

The products $\sigma_1\sigma_2=i\sigma_3$ and $\sigma_1\sigma_3=-i\sigma_2$ give

$$D=\sigma_1\partial_r-i\sigma_2\frac{\kappa}{r}+\sigma_3\left(E+\frac ar\right),\qquad H_\kappa-E=\sigma_3(1-D).$$

The three terms of $D$ carry anticommuting matrices. The cross terms of $D^2$ therefore cancel, apart from those in which $\partial_r$ differentiates $\kappa/r$ or $a/r$:

$$D^2=\partial_r^2-\frac{\kappa^2}{r^2}+\left(E+\frac ar\right)^2-\frac{\kappa\sigma_3-ia\sigma_2}{r^2}.$$

With $aE=k\nu$ this becomes

$$(1-D)(1+D)=-\partial_r^2+\frac{\gamma^2+\Lambda}{r^2}-\frac{2k\nu}{r}+k^2 .$$

Since $\Lambda^2=\kappa^2-a^2=\gamma^2$, the constant matrices $\Pi_\pm$ are complementary projectors with $\Lambda\Pi_\pm=\pm\gamma\Pi_\pm$. On their ranges the centrifugal coefficient is $\gamma(\gamma\pm1)$, which equals $\lambda(\lambda+1)$ for $\lambda=\gamma$ and $\lambda=\gamma-1$ respectively. Thus

$$(1-D)(1+D)=\Pi_+h_\gamma+\Pi_-h_{\gamma-1},$$

and $H_\kappa-E$ applied to (2) gives $\sigma_3(\Pi_++\Pi_-)\sigma_3\,\delta(r-r')=\delta(r-r')$.

It remains to check the boundary conditions. The kernel (2) decays at infinity with the $g_\lambda$. At the origin $g_\gamma$ starts with $r^{\gamma+1}$, which $D$ lowers to $r^\gamma$. The function $g_{\gamma-1}$ starts with $r^\gamma$, and the term $r^{\gamma-1}$ produced by $D$ has the coefficient $\sigma_1(\gamma+\Lambda)\Pi_-=0$. Both parts are thus of order $r^\gamma$ and square-integrable. Two such kernels would differ by an eigenfunction of $H_\kappa$ at energy $E$, which the premise excludes. This proves (2).

### Step 2. The Sturmian basis

Put $x=2kr$ and $F=x^{\lambda+1}e^{-x/2}L(x)$. Differentiating twice gives

$$\left[-\partial_r^2+\frac{\lambda(\lambda+1)}{r^2}+k^2\right]F=-4k^2x^{\lambda}e^{-x/2}\left[xL''+(2\lambda+2-x)L'-(\lambda+1)L\right].$$

The Laguerre polynomial $L=L_n^{2\lambda+1}$ obeys $xL''+(2\lambda+2-x)L'=-nL$. The Sturmian functions

$$S_n(r)=\sqrt{\frac{n!}{\Gamma(n+2\lambda+2)}}\;x^{\lambda+1}e^{-x/2}L_n^{2\lambda+1}(x),\qquad n=0,1,2,\dots,$$

therefore satisfy

$$h_\lambda S_n=\frac{2k\,(n+\lambda+1-\nu)}{r}\,S_n . \tag{3}$$

The Laguerre polynomials $L_n^\mu$ with $\mu>-1$ are orthogonal and complete for the weight $x^\mu e^{-x}$, with squared norm $\Gamma(n+\mu+1)/n!$. For $\mu=2\lambda+1$ this says that the $S_n$ form a complete orthonormal set for the measure $dr/r$:

$$\int_0^\infty S_n(r)\,S_{n'}(r)\,\frac{dr}{r}=\delta_{nn'} .$$

### Step 3. The Sturmian series

Let $F$ be a regular, decaying solution of $h_\lambda F=\rho$. Multiply the equation by $S_n$ and integrate by parts twice. The boundary terms vanish at infinity by decay, and at the origin because $F$ and $S_n$ start with the same power $r^{\lambda+1}$. Equation (3) then gives

$$2k\,(n+\lambda+1-\nu)\int_0^\infty S_nF\,\frac{dr}{r}=\int_0^\infty S_n\,\rho\,dr .$$

Suppose that $\nu$ is none of the numbers $n+\lambda+1$. For $\rho=0$ all expansion coefficients of $F$ vanish, so $F=0$. The regular and the decaying solutions of the homogeneous equation are then independent, and joining them at $r'$ yields a unique continuous $g_\lambda$. For $\rho=\delta(r-r')$ the right side is $S_n(r')$, so that

$$g_\lambda(r,r')=\sum_{n=0}^\infty\frac{S_n(r)\,S_n(r')}{2k\,(n+\lambda+1-\nu)} . \tag{4}$$

Completeness gives convergence in the mean. Fejér's estimate, $L_n^\mu(x)=O(n^{\mu/2-1/4})$ uniformly on compact intervals of $x>0$, together with $n!/\Gamma(n+\mu+1)\sim n^{-\mu}$, gives $S_n=O(n^{-1/4})$. The terms of (4) are thus $O(n^{-3/2})$. The series converges absolutely and locally uniformly, and it equals $g_\lambda$ at each point, including $r=r'$.

### Step 4. The denominators as integrals

If $\operatorname{Re}\nu<\lambda+1$, every denominator in (4) has a positive real part, and

$$\frac{1}{n+\lambda+1-\nu}=2\int_0^\infty e^{-2(n+\lambda+1-\nu)s}\,ds .$$

Integrating the absolute values term by term produces a series with terms proportional to $|S_n(r)S_n(r')|/(n+\lambda+1-\operatorname{Re}\nu)$, which converges by Step 3. Fubini's theorem therefore allows sum and integral to be exchanged:

$$g_\lambda=\frac1k\int_0^\infty e^{2\nu s}\,T(s)\,ds,\qquad T(s)=\sum_{n=0}^\infty S_n(r)S_n(r')\,e^{-2(n+\lambda+1)s} . \tag{5}$$

### Step 5. Summation by the Hille–Hardy formula

For $\mu>-1$, $0<t<1$ and $x,y>0$, the Hille–Hardy formula reads

$$\sum_{n=0}^\infty\frac{n!\,L_n^\mu(x)L_n^\mu(y)}{\Gamma(n+\mu+1)}\,t^n=\frac{(xyt)^{-\mu/2}}{1-t}\exp\left[-\frac{(x+y)t}{1-t}\right]I_\mu\!\left(\frac{2\sqrt{xyt}}{1-t}\right).$$

Take $\mu=2\lambda+1$, $x=2kr$, $y=2kr'$ and $t=e^{-2s}$. Then $T$ is this sum multiplied by $(xyt)^{(\mu+1)/2}e^{-(x+y)/2}$. The powers combine to $\sqrt{xyt}$, and the exponents combine through $\frac12+\frac{t}{1-t}=\frac{1+t}{2(1-t)}$:

$$T=\frac{\sqrt{xyt}}{1-t}\exp\left[-\frac{x+y}{2}\,\frac{1+t}{1-t}\right]I_{2\lambda+1}\!\left(\frac{2\sqrt{xyt}}{1-t}\right).$$

Now $2\sqrt t/(1-t)=1/\sinh s$, $(1+t)/(1-t)=\coth s$ and $\sqrt{xy}=2k\sqrt{rr'}$, so

$$T(s)=\frac{k\sqrt{rr'}}{\sinh s}\;e^{-k(r+r')\coth s}\;I_{2\lambda+1}\!\left(\frac{2k\sqrt{rr'}}{\sinh s}\right).$$

Inserting this in (5) cancels the factor $k$ and gives (1).

### Step 6. The domain of convergence

As $s\to0$ the Bessel argument $z$ tends to infinity, and $I_\mu(z)\sim e^z/\sqrt{2\pi z}$. The integrand of (1), with its prefactor $\sqrt{rr'}$, behaves as

$$\frac{(rr')^{1/4}}{\sqrt{4\pi ks}}\exp\left[-\frac{k\,(\sqrt r-\sqrt{r'})^2}{s}\right].$$

This is integrable for every $\nu$, and at $r=r'$ it reduces to an $s^{-1/2}$ singularity.

As $s\to\infty$ the argument tends to zero, and $I_\mu(z)\sim(z/2)^\mu/\Gamma(\mu+1)$. The integrand then behaves as

$$\frac1k\,S_0(r)S_0(r')\,e^{-2(\lambda+1-\nu)s}.$$

Since $S_0$ has no zero at $r>0$, the integral converges for $\operatorname{Re}\nu<\lambda+1$ and diverges otherwise. This completes the proof.

## Range of energies

The limit of convergence is the first pole of (4). Because $\nu=aE/\sqrt{1-E^2}$ increases with $E$, the condition $\nu<\lambda+1$ is equivalent to

$$-1<E<\left[1+\frac{a^2}{(\lambda+1)^2}\right]^{-1/2}. \tag{6}$$

For higher energies in the gap, keep the first $n_0$ terms of (4) as they stand and apply Step 4 to the rest. The result is the sum of those terms and the integral (5), with the first $n_0$ terms removed from $T$. It holds for $\operatorname{Re}\nu<\lambda+1+n_0$ away from the poles.

## Illustration: Rayleigh amplitude on the K shell of tin

### Model

The assumed model consists of two independent $1s_{1/2}$ electrons in the unscreened field of a point nucleus with $Z$ = 50. They couple to light of frequency $\omega$ through the electric dipole operator. The incident and scattered photons are both linearly polarized along the polar axis.

Second-order perturbation theory gives the polarizability, and an induced dipole radiates with an amplitude equal to $\omega^2$ times the polarizability. With $H$ the Dirac Hamiltonian, $|0\rangle$ its ground state and $r_e$ the classical electron radius ($\alpha$ in these units),

$$f=2r_e\,\omega^2\sum_\pm\langle0|\,r\cos\theta\;[H-(E_0\pm\omega)]^{-1}\,r\cos\theta\,|0\rangle ,$$

normalized so that $d\sigma/d\Omega=|f|^2$.

Write $\gamma_1=\sqrt{1-a^2}$ and $\gamma_2=\sqrt{4-a^2}$. The ground state has $\kappa=-1$, energy $E_0=\gamma_1$ and radial column

$$\phi_0=N\,r^{\gamma_1}e^{-ar}\,w,\qquad w=\begin{pmatrix}\sqrt{1+\gamma_1}\\-\sqrt{1-\gamma_1}\end{pmatrix},\qquad N^2=\frac{(2a)^{2\gamma_1+1}}{2\,\Gamma(2\gamma_1+1)} .$$

The relation $\cos\theta\,Y_{00}=Y_{10}/\sqrt3$ and the squared Clebsch–Gordan coefficients $1/3$ and $2/3$ give the weight $1/9$ to $\kappa=+1$ and $2/9$ to $\kappa=-2$. The lower components carry the same weights, because $\cos\theta$ commutes with $\boldsymbol\sigma\cdot\hat{\mathbf r}$. Hence

$$\frac{f}{r_e}=\frac{2\omega^2}{9}\sum_\pm\left[M_{+1}(E_0\pm\omega)+2M_{-2}(E_0\pm\omega)\right], \tag{7}$$

$$M_\kappa(E)=\int_0^\infty\!\!\int_0^\infty r\,\phi_0^T(r)\,G_\kappa(r,r';E)\,r'\phi_0(r')\,dr\,dr' .$$

### Reduction to scalar integrals

Set $p=\gamma_1+1$ and insert (2). An integration by parts, whose boundary terms vanish, replaces $r\phi_0^T(1+D)$ by

$$Ne^{-ar}\,w^T\left[(1+E\sigma_3+a\sigma_1)\,r^p+\sigma_1(\Lambda-p)\,r^{p-1}\right].$$

For $\eta=\pm1$ one has $\Pi_\eta\sigma_3=\frac12[\sigma_3+\eta(\kappa+a\sigma_1)/\gamma]$. The remaining products follow from $w^Tw=2$, $w^T\sigma_1w=-2a$, $w^T\sigma_2w=0$ and $w^T\sigma_3w=2\gamma_1$:

$$M_\kappa=N^2\sum_{\eta=\pm1}\left[(\gamma_1+E)\left(1+\frac{\eta\kappa\gamma_1}{\gamma}\right)J_\lambda(p)+a(1-\kappa)\left(1-\frac{\eta p}{\gamma}\right)J_\lambda(p-1)\right]. \tag{8}$$

Here $\lambda=\gamma$ for $\eta=+1$, $\lambda=\gamma-1$ for $\eta=-1$, and

$$J_\lambda(q)=\int_0^\infty\!\!\int_0^\infty r^q\,r'^{\,p}\,e^{-a(r+r')}g_\lambda(r,r')\,dr\,dr' .$$

For $\kappa=+1$ both coefficients with $\eta=-1$ vanish, leaving $M_{+1}=2N^2(\gamma_1+E)J_{\gamma_1}(p)$. The orders needed are thus $\lambda=\gamma_1$, $\gamma_2-1$ and $\gamma_2$.

Insert (1) and expand $I_\mu(z)=\sum_j(z/2)^{2j+\mu}/[j!\,\Gamma(j+\mu+1)]$. All terms are positive and may be integrated one by one. In each term the two radial integrals separate into gamma functions. With $b=a+k\coth s$ and $\zeta=k^2/(b\sinh s)^2$, the sum over $j$ is a hypergeometric series:

$$J_\lambda(q)=C\int_0^\infty\frac{k^{2\lambda+1}e^{2\nu s}\;{}_2F_1(q+\lambda+2,\,p+\lambda+2;\,2\lambda+2;\,\zeta)}{(\sinh s)^{2\lambda+2}\;b^{\,p+q+2\lambda+4}}\,ds,$$

$$C=\frac{\Gamma(q+\lambda+2)\,\Gamma(p+\lambda+2)}{\Gamma(2\lambda+2)} .$$

Return to $t=e^{-2s}$ and put $\xi=(k-a)/(k+a)$, so that

$$b=\frac{(a+k)(1+\xi t)}{1-t},\qquad 1-\zeta=\frac{(1-t)(1-\xi^2t)}{(1+\xi t)^2}.$$

Euler's transformation replaces the first two parameters of ${}_2F_1$ by $\lambda-q$ and $\lambda-p$ and supplies a factor $(1-\zeta)^{-p-q-2}$. The powers of $1-t$ then cancel:

$$J_\lambda(q)=\frac{C\,(2k)^{2\lambda+1}}{(a+k)^{p+q+2\lambda+4}}\int_0^1 t^{\lambda-\nu}\,\frac{(1+\xi t)^{p+q-2\lambda}}{(1-\xi^2t)^{p+q+2}}\;{}_2F_1(\lambda-q,\,\lambda-p;\,2\lambda+2;\,\zeta)\,dt . \tag{9}$$

### Numbers

For tin, $a$ = 0.3649, $\gamma_1$ = 0.9311 and $\gamma_2$ = 1.9664. The smallest of the three orders is $\lambda=\gamma_1$, for which (6) restricts the photon energy to values below 26.3 keV. A photon energy of 15 keV, or $\omega$ = 0.02935, meets this condition. Quadrature of (9) and substitution in (8) give the following values, in the units $\hbar=m_e=c=1$.

| Energy | $E$ | $k$ | $\nu$ | $M_{+1}$ | $M_{-2}$ |
|---|---|---|---|---|---|
| $E_0+\omega$ | 0.9604 | 0.2786 | 1.258 | 675.8 | 694.3 |
| $E_0-\omega$ | 0.9017 | 0.4324 | 0.7610 | 209.0 | 224.1 |

By (7), the dipole Rayleigh amplitude of the model K shell is $f$ = 0.521 $r_e$, or 1.47 × 10⁻¹⁵ m.